\section*{Gas-phase competition between two absorbing discs in an inert mask}

\section{Two hemispherical sinks}

Consider an infinite plane mask that neither absorbs nor emits the growth species. Above it lies a still gas of constant diffusivity $D$, in which the species has number concentration $c_\infty$ far from the mask. In the steady state $\nabla^2c=0$, and the normal derivative of $c$ vanishes on the mask.

Place on the mask one hemispherical sink of radius $a$, with $c=0$ on its surface. The solution is $c=c_\infty(1-a/r)$, where $r$ is the distance from its centre. The inward flux at the surface is $D\,\partial c/\partial r=Dc_\infty/a$, and the area is $2\pi a^2$, so the uptake is
\begin{equation}
J_0=2\pi Dac_\infty .
\label{eq:hemi}
\end{equation}
Written in terms of the uptake, the lowering of the concentration is $c_\infty a/r=J_0/(2\pi Dr)$.

Now add an equal hemisphere at centre distance $d\gg a$. By symmetry both take up the same amount $J$. Each sits in gas that the other has depleted to $c_\infty-J/(2\pi Dd)$, nearly uniform over its small size. Putting this value in place of $c_\infty$ in \eqref{eq:hemi} gives
\begin{equation}
J=2\pi Da\left(c_\infty-\frac{J}{2\pi Dd}\right)=J_0-\frac ad J,
\qquad\text{so}\qquad \frac{J_0}{J}=1+\frac ad .
\label{eq:hemipair}
\end{equation}
The sinks compete because each lowers the supply of the other, and the effect falls off as slowly as $1/d$. A flat opening differs in its value of $a$ and in its corrections. Both follow from the flux distribution over a disc.

\section{The solitary disc}

Let the opening be a disc of radius $R$, flush with the mask and perfectly absorbing: $c=0$ on it. Let $q$ be the number of atoms absorbed per unit area and time. A point sink of strength $J$ on the mask draws its supply through hemispheres of area $2\pi r^2$, so it lowers $c$ by $J/(2\pi Dr)$. This function has zero normal derivative on the rest of the plane, as the mask requires. By superposition, a density $q$ lowers the concentration in the plane by
\begin{equation}
U[q](\mathbf r)=\frac1{2\pi D}\int\frac{q(\mathbf r')}{|\mathbf r-\mathbf r'|}\,dA' .
\label{eq:U}
\end{equation}
The solitary disc needs a $q$ for which $U[q]=c_\infty$ at each of its points. Try $q=A/\sqrt{R^2-r^2}$, with $r$ measured from the disc centre.

Use polar coordinates $(s,\varphi)$ about the field point $\mathbf r$, so that $\mathbf r'=\mathbf r+s\mathbf e$, with $\mathbf e$ the unit vector in direction $\varphi$. Then $dA'=s\,ds\,d\varphi$ and $|\mathbf r-\mathbf r'|=s$: the two factors $s$ cancel. Completing the square gives
\begin{equation}
R^2-r'^2=L^2-(s+\mathbf r\cdot\mathbf e)^2,\qquad
L^2=R^2-r^2+(\mathbf r\cdot\mathbf e)^2 ,
\label{eq:chord}
\end{equation}
where $L$ is half the chord cut from the line by the disc. With $s+\mathbf r\cdot\mathbf e=L\sin t$, the integral over a full chord is
\begin{equation}
\int\frac{ds}{\sqrt{L^2-(s+\mathbf r\cdot\mathbf e)^2}}
=\int_{-\pi/2}^{\pi/2}dt=\pi ,
\label{eq:pi}
\end{equation}
whatever the chord's length.

If the field point lies inside the disc, the directions $\varphi$ and $\varphi+\pi$ together make one full chord. Letting $\varphi$ run from $0$ to $\pi$ covers the disc, and the double integral is $\pi^2$. Hence $U[q]=A\pi^2/(2\pi D)=\pi A/(2D)$, which is uniform as required. Setting it equal to $c_\infty$ gives
\begin{equation}
q_e(r)=\frac{2Dc_\infty}{\pi\sqrt{R^2-r^2}},\qquad
J_0=\frac{2Dc_\infty}{\pi}\int_0^R\frac{2\pi r\,dr}{\sqrt{R^2-r^2}}
=4DRc_\infty .
\label{eq:J0}
\end{equation}
The last integral is $2\pi R$. Comparison with \eqref{eq:hemi} shows that the disc takes up as much as a hemisphere of radius $a=2R/\pi$. The argument of \eqref{eq:hemipair} then suggests $J_0/J=1+2R/(\pi d)$.

If the field point lies in the plane outside the disc, at distance $\rho>R$ from its centre, a line meets the disc when its angle to the direction of the centre is less than $\arcsin(R/\rho)$. Each such line contributes $\pi$, so the double integral is $2\pi\arcsin(R/\rho)$. With $A=2Dc_\infty/\pi$, the lowering is
\begin{equation}
u_e(\rho)=\frac{2c_\infty}{\pi}\arcsin\frac R\rho .
\label{eq:ue}
\end{equation}

\section{An exact relation for the pair}

Take two such discs with centre distance $d>2R$ and flux densities $q_1$ and $q_2$. Everywhere on disc 1,
\begin{equation}
c_\infty=U[q_1]+U[q_2].
\label{eq:pairbc}
\end{equation}
Multiply by the solitary density $q_e$ of disc 1 and integrate over that disc. The left side becomes $c_\infty J_0$. The kernel in \eqref{eq:U} is symmetric in $\mathbf r$ and $\mathbf r'$, so the density and the weight may change places:
\begin{align}
\int_1q_e\,U[q_1]\,dA&=\int_1q_1\,U[q_e]\,dA=c_\infty J,\\
\int_1q_e\,U[q_2]\,dA&=\int_2q_2\,u_e(\rho_1)\,dA .
\end{align}
Here $\rho_1$ is the distance from the centre of disc 1. Inserting \eqref{eq:ue} and dividing by $c_\infty J$ gives
\begin{equation}
\frac{J_0}{J}=1+\frac2\pi\left\langle\arcsin\frac{R}{\rho_1}\right\rangle,
\qquad \langle f\rangle=\frac1J\int_2q_2f\,dA .
\label{eq:identity}
\end{equation}
No expansion in $R/d$ has been made.

The weight $q_2$ is not negative. To see this, continue $c$ evenly through the mask. It is then harmonic everywhere off the discs, so its minimum is the value zero on the discs. Since $c$ cannot fall on leaving a disc, $q_2\ge0$. On disc 2, moreover, $d-R\le\rho_1\le d+R$. The average in \eqref{eq:identity} must therefore lie between the extreme values of the function:
\begin{equation}
1+\frac2\pi\arcsin\frac{R}{d+R}\le\frac{J_0}{J}\le
1+\frac2\pi\arcsin\frac{R}{d-R}.
\label{eq:bounds}
\end{equation}
With $\varepsilon=R/d$, the two arcsines are $\varepsilon\mp\varepsilon^2+O(\varepsilon^3)$. This proves
\begin{equation}
\frac{J_0}{J}=1+\frac{2R}{\pi d}+O(\varepsilon^2).
\label{eq:law}
\end{equation}
To this order the uptake of each disc is the solitary uptake divided by $1+2R/(\pi d)$. The fraction lost is $1-J/J_0$, which is smaller than $2R/(\pi d)$ by a term of order $\varepsilon^2$.

\section{The size of the first corrections}

The bounds allow a term in $\varepsilon^2$, but the actual average contains none. On disc 2 let $x$ be measured from its centre, away from disc 1, and $y$ at right angles in the plane. Then $\rho_1^2=(d+x)^2+y^2$, and
\begin{align}
\arcsin\frac{R}{\rho_1}&=\frac{R}{\rho_1}+\frac{R^3}{6\rho_1^3}+\dots,\\
\frac1{\rho_1}&=\frac1d-\frac{x}{d^2}+\frac{2x^2-y^2}{2d^3}+\dots
\label{eq:expand}
\end{align}

To leading order $q_2$ has the shape of $q_e$, for which $\langle x\rangle=0$; hence there is no term in $\varepsilon^2$. Its second moments follow from $\int_0^Rr^3dr/\sqrt{R^2-r^2}=2R^3/3$:
\begin{equation}
\langle x^2\rangle=\langle y^2\rangle
=\frac{\langle r^2\rangle}2
=\frac12\,\frac{2R^3/3}{R}=\frac{R^2}{3}.
\end{equation}
The quadratic term of \eqref{eq:expand} therefore averages to $R^2/(6d^3)$. Multiplied by $R$ it gives $\varepsilon^3/6$, and the cubic term of the arcsine gives another $\varepsilon^3/6$.

The next order needs the small shift $\langle x\rangle$. The gas over disc 2 is richer on the side away from disc 1. To leading order disc 1 supplies the concentration $c_\infty-J/(2\pi D\rho_1)$, whose gradient at the centre of disc 2 is $g=J/(2\pi Dd^2)$ along $x$. The disc must cancel the extra concentration $gx$ by an extra density, for which we try $Bx/\sqrt{R^2-r^2}$. On each chord the part of $x'$ that is odd about the midpoint integrates to zero, leaving $\pi$ times the midpoint coordinate $x-(\mathbf r\cdot\mathbf e)\cos\varphi$. Since $\mathbf r\cdot\mathbf e=x\cos\varphi+y\sin\varphi$,
\begin{equation}
\pi\int_0^\pi\left[x-x\cos^2\varphi-y\sin\varphi\cos\varphi\right]d\varphi
=\frac{\pi^2x}{2}.
\end{equation}
Thus $U=\pi Bx/(4D)$, and equality with $gx$ requires $B=4Dg/\pi$. The first moment of the flux is
\begin{equation}
J\langle x\rangle=B\int\frac{x^2\,dA}{\sqrt{R^2-r^2}}
=\frac{4Dg}{\pi}\,\pi\,\frac{2R^3}{3}=\frac{8DgR^3}{3},
\qquad \langle x\rangle=\frac{4R^3}{3\pi d^2}.
\label{eq:shift}
\end{equation}
The term $-R\langle x\rangle/d^2$ equals $-4\varepsilon^4/(3\pi)$. Fourth moments, second moments in $\rho_1^{-3}$ and the next term of the arcsine, $3R^5/(40\rho_1^5)$, first enter at $\varepsilon^5$. Collecting terms in \eqref{eq:identity},
\begin{equation}
\frac{J_0}{J}=1+\frac2\pi\left(\varepsilon+\frac{\varepsilon^3}{3}\right)
-\frac{8\varepsilon^4}{3\pi^2}+O(\varepsilon^5).
\label{eq:refined}
\end{equation}
The error of the simple law is therefore of third order in $R/d$.

For comparison, \eqref{eq:pairbc} was solved numerically with densities of the form polynomial$/\sqrt{R^2-r^2}$:

\begin{center}
\begin{tabular}{cccc}
$d/R$ & simple law & \eqref{eq:refined} & numerical\\
3 & 1.21221 & 1.21673 & 1.21711\\
5 & 1.12732 & 1.12859 & 1.12864\\
10 & 1.06366 & 1.06385 & 1.06385
\end{tabular}
\end{center}

At $d=3R$ the simple law underestimates the excess over unity by about 2\% of that excess; at $d=5R$ by 1\%. Between $d=20R$ and $d=40R$ the remainder of \eqref{eq:refined} falls with the power 4.9 of $\varepsilon$, close to the expected fifth power.

A second solution used small square panels of uniform flux, with no assumed edge behaviour. At $d=5R$ it gives the factor 1.12795. Its solitary uptake is $0.995$ of $4DRc_\infty$, and its excess is low by nearly the same fraction. This is expected, since in the far field the excess is proportional to the solitary uptake.

\section{A slow surface reaction}

Suppose next that the surface consumes the species at a finite rate, $q=kc$, with $k$ a velocity. Let $J_1$ be the solitary uptake in this case. The problem is linear, so the uptake is proportional to the surrounding concentration. The reasoning of \eqref{eq:hemipair} gives, for $d\gg R$,
\begin{equation}
J=J_1\,\frac{c_\infty-J/(2\pi Dd)}{c_\infty},
\qquad
\frac{J_1}{J}=1+\frac{J_1}{2\pi Ddc_\infty}.
\label{eq:robin}
\end{equation}
For $D/k\ll R$, $J_1\to4DRc_\infty$ and the earlier law returns. For $D/k\gg R$ the concentration at the disc stays near $c_\infty$, so $J_1\to\pi R^2kc_\infty$ and the excess becomes $kR^2/(2Dd)$. This is much smaller than $2R/(\pi d)$: a disc that hardly depletes its own gas hardly depletes its neighbour's. Since $c\le c_\infty$ on the disc, $\pi R^2kc_\infty$ is also an upper bound on $J_1$.

A finite $k$ also removes the divergence of $q_e$ at the rim, because $q=kc$ cannot exceed $kc_\infty$.

\section{A diffusion layer of finite thickness}

In a reactor, flow may hold the concentration near $c_\infty$ at some height $\delta$. Model this by $c=c_\infty$ on the plane $z=\delta$. The lowering due to a point sink must vanish there and have zero slope at $z=0$. Repeated reflection gives image sinks at $z=\pm2n\delta$ with signs $(-1)^n$, so $1/\rho$ is replaced by
\begin{equation}
K(\rho)=\frac1\rho+2\sum_{n=1}^\infty
\frac{(-1)^n}{\sqrt{\rho^2+4n^2\delta^2}} .
\label{eq:K}
\end{equation}
At a disc with $R\ll\delta$, its own images contribute $2\sum(-1)^n/(2n\delta)=-\ln2/\delta$. The condition $c=0$ on the disc becomes
\begin{equation}
c_\infty=\frac{J}{4DR}-\frac{J\ln2}{2\pi D\delta}+\frac{JK(d)}{2\pi D}.
\end{equation}
Without the last term this gives the solitary uptake $J_\delta$ in the layer. Multiplying by $4DR/J$ and dividing by the solitary part,
\begin{equation}
\frac{J_\delta}{J}=1+\frac{2R\,K(d)/\pi}{1-2R\ln2/(\pi\delta)} .
\label{eq:layer}
\end{equation}

For $d\gg\delta$ another form of $K$ is clearer. The functions $\cos k_nz$ with $k_n=(n+\tfrac12)\pi/\delta$ satisfy both plane conditions, and their decaying radial partners are the modified Bessel functions $K_0(k_n\rho)$. Write the lowering as $\sum a_nK_0(k_n\rho)\cos k_nz$. Near the axis $-\rho\,dK_0(k_n\rho)/d\rho\to1$, and $\int_0^\delta\cos^2k_nz\,dz=\delta/2$. Projecting the sink strength $J$ on each mode gives $2\pi Da_n\delta/2=J$, hence
\begin{equation}
K(\rho)=\frac2\delta\sum_{n=0}^\infty K_0(k_n\rho).
\end{equation}
The lowest mode decays as $e^{-\pi\rho/(2\delta)}$, apart from a power of $\rho$. The $1/d$ law thus belongs to the range $R\ll d\ll\delta$; at distances of several layer thicknesses the competition is negligible.

\section{Example: indium phosphide in two openings}

Take selective-area growth of InP from an indium precursor in hydrogen, with rough typical gas conditions: 900 K, 760 Torr, $D=2$ cm$^2$/s and a precursor partial pressure of 0.001 Torr. Let $R=200$ $\mu$m and $d=1000$ $\mu$m. The ideal-gas law gives $c_\infty=p/(k_BT)=1.073\times10^{19}$ m$^{-3}$, and \eqref{eq:J0} gives
\begin{equation}
J_0=4(2\times10^{-4})(2\times10^{-4})(1.073\times10^{19})\ \mathrm{s^{-1}}
=1.717\times10^{12}\ \mathrm{s^{-1}} .
\end{equation}

Assume that every captured indium atom enters the crystal. The cubic cell, of edge about 0.59 nm, holds four indium atoms, so each adds the volume $(0.59\ \mathrm{nm})^3/4$. Multiplying $J_0$ by this volume and dividing by $\pi R^2$ gives a mean growth rate of about 2.5 $\mu$m/h for a solitary disc; the rough inputs justify no further digits. For a perfect sink the rate at the centre is half as large, because $q_e(0)=2Dc_\infty/(\pi R)$ while the mean flux is $4Dc_\infty/(\pi R)$.

For the pair, $2R/(\pi d)=0.1273$, and the mean rate falls to about $2.5/1.1273=2.2$ $\mu$m/h, a loss of 11.3\%. The numerical solution gives a loss of 11.4\%. The centre of the flux moves away from the neighbour by 3.5 $\mu$m; the leading-order formula \eqref{eq:shift} gives 3.4 $\mu$m.

The real process departs from these assumptions. With a rough $D/k=20$ $\mu$m, the solitary uptake falls to 0.86 of the perfect-sink value, and the pair factor to 1.11. For this value the finite rate lowers the growth rate itself by 14\%, somewhat more than the neighbour does (10\%). The comparison depends on $D/k$, which is uncertain and, at fixed $k$, scales inversely with the pressure: at $D/k=10$ $\mu$m the finite rate costs 8\% and the neighbour 11\%. The finite rate also makes the growth more even over the disc: at $D/k=20$ $\mu$m the rate at the centre is 0.62 of the mean, and the rate at the rim about 2.3 times the mean. With perfect sinks under a layer of $\delta=10$ mm, $dK(d)=0.931$ and \eqref{eq:layer} gives the factor 1.12. The absolute size of the openings matters too. For $R=5$ $\mu$m and $d=25$ $\mu$m, with $D/k$ held at 20 $\mu$m, the bound on $J_1$ limits the excess in \eqref{eq:robin} to 0.025, although $d/R$ is unchanged. A heavy precursor molecule loses its direction only after many collisions with the light hydrogen, over a distance of order $3D/\bar v=1.7$ $\mu$m, where $\bar v$ is its mean thermal speed. (The numerical output labels this distance a mean free path; the path between single collisions is much shorter.) This is then no longer small compared with $R$, so even continuum diffusion becomes doubtful; for the 200 $\mu$m disc it is below 1\% of $R$.

Flow and heat can be sized by their scales. A gas speed of 0.1 m/s at height 10 mm means a shear rate $\gamma=10$ s$^{-1}$. Flow over a length $\ell$ matters when $\gamma\sim D/\ell^2$, that is, at $\ell=\sqrt{D/\gamma}=4.5$ mm. The ratio $d/\ell=0.22$ suggests that flow changes the interaction term by no more than roughly this fraction of itself, or at most a few hundredths in the factor. A temperature drop of 500 K across the layer changes $T$ by 50 K over a height $d$, and $D$ by about 10\% if $D$ grows roughly as $T^{1.8}$. In a gas of uneven temperature, however, the flux follows the gradient of the mole fraction with the coefficient $nD$, where $n\propto1/T$ is the total gas density; this product changes by only about 4\%. A uniform change of $nD$ would cancel from the pair factor for perfect sinks, but its variation with height does not. These are estimates of size, not computed corrections. Thermal diffusion, migration of indium along the mask and the formation of crystal facets are left out.

The steady, flat geometry is a better approximation: the interaction reaches about half its steady value in the diffusion time $d^2/D=5$ ms and settles in the layer within about $\delta^2/D=0.5$ s, which is still short against the growth time. One hour of growth gives a film with a mean height of about 1\% of $R$, and about 2\% at the rim for $D/k=20$ $\mu$m. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough typical values)
temperature 900 K, total pressure 760 Torr
precursor partial pressure 0.0010 Torr
diffusivity D 2.00 cm2/s
disc radius R 200 um, centre distance d 1000 um
InP lattice constant 0.587 nm
layer thickness 10.0 mm, D/k 20 um
gas speed at layer top 0.10 m/s
temperature drop across layer 500 K
exponent of D in temperature 1.75
precursor molar mass 160 g/mol
FACTOR J0/J: d/R, simple law, refined law, numerical
  3  1.21221  1.21673  1.21711
  5  1.12732  1.12859  1.12864
 10  1.06366  1.06385  1.06385
 20  1.03183  1.03186  1.03186
order of remainder of refined law 4.914
EXAMPLE
far concentration c 1.0729e+19 1/m3
solitary uptake J0 1.7167e+12 atoms/s
2R/(pi d) 0.12732
factor, simple law 1.12732
factor, numerical 1.12864
factor, square panels 1.12795
panel J0 over 4DRc 0.99473
loss per disc, simple law 11.29 %
loss per disc, numerical 11.40 %
mean growth rate, solitary 2.4868 um/h
mean growth rate, pair, simple law 2.2059 um/h
mean growth rate, pair, numerical 2.2034 um/h
growth rate at centre, solitary 1.2434 um/h
flux centroid shift, numerical 3.486 um
flux centroid shift, formula 3.395 um
NEGLECTED EFFECTS
finite k: solitary uptake over perfect sink 0.8584
finite k: pair factor, numerical 1.1104
finite k: pair factor, formula 1.1093
finite layer: interaction kernel times d 0.9308
finite layer: solitary uptake gain 0.89 %
finite layer: pair factor 1.1196
flow length sqrt(D/shear) 4.47 mm
flow: d over flow length 0.224
temperature change over height d 50 K
D change over height d 9.7 %
mean free path estimate 1.74 um
mean free path over R 0.0087
start-up time d^2/D 5.00 ms
film height after 1 h over R 0.0124
\end{verbatim}
